# The Mott–Schottky Grain-Boundary Resistivity Ratio for High Barriers: verification in Python

```python
# Result under test: the mean resistivity of two parabolic depletion layers at a
# grain boundary, relative to bulk, is I(x) = integral_0^1 exp(x u^2) du, which
# tends to exp(x)/(2x) for large x.
#   x = q*Phi/(k*T): carrier charge times barrier potential over thermal energy
#   L = thickness of one depletion layer; both layers together are 2L thick
#   K(x) = I(x) / [exp(x)/(2x)]: factor by which the leading law is corrected
# Example: holes at a boundary in p-type Cu2O, rough typical parameters.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import dawsn, erfi, lambertw

q, kB, hbar, h_planck = const.e, const.k, const.hbar, const.h
m0, eps0 = const.m_e, const.epsilon_0


def leading(x):
    return np.exp(x) / (2 * x)


def mean_ratio(x):
    """I(x) by direct quadrature of the definition."""
    return quad(lambda u: np.exp(x * u * u), 0, 1, epsabs=0, epsrel=1e-11,
                limit=200)[0]


def K_closed(x):
    return 2 * np.sqrt(x) * dawsn(np.sqrt(x))


# ---- asymptotics: closed form, rigorous bounds, series coefficients ----
for x_test in (1.0, 5.0, 20.0, 100.0):
    K_num = mean_ratio(x_test) / leading(x_test)
    assert abs(K_num / K_closed(x_test) - 1) < 1e-8
    upper = (1 + 2 * (np.sqrt(2) - 1) / x_test
             + np.sqrt(2) * x_test * np.exp(-x_test / 2))
    assert 1 - np.exp(-x_test) <= K_num <= upper
x_big = 400.0
K_big = mean_ratio(x_big) / leading(x_big)
assert abs(x_big * (K_big - 1) - 0.5) < 0.005
assert abs(x_big**2 * (K_big - 1 - 0.5 / x_big) - 0.75) < 0.01
assert abs(mean_ratio(1e-6) - 1) < 1e-5 and leading(1e-6) > 1e5

# ---- example parameters (rough values for Cu2O) ----
T = 300.0
eps_r = 7.5
mobility = 100e-4          # m^2/(V s)
mass_h, mass_e = 0.58, 1.0  # in electron masses
gap_eV = 2.1
E_acc_eV = 0.30            # acceptor level above valence band
N_A, N_D = 2e20, 1e20      # m^-3
Phi = 0.30                 # V
grain = 50e-6              # m
core = 1e-9                # m
kT = kB * T
eps = eps_r * eps0
x = q * Phi / kT
N_net = N_A - N_D
L = np.sqrt(2 * eps * Phi / (q * N_net))
E_max = 2 * Phi / L

# bulk hole density from neutrality with partly ionized acceptors
N_v = 2 * (2 * np.pi * mass_h * m0 * kT / h_planck**2) ** 1.5
N_c = 2 * (2 * np.pi * mass_e * m0 * kT / h_planck**2) ** 1.5
p_one = N_v / 2 * np.exp(-q * E_acc_eV / kT)
p_b = brentq(lambda p: p + N_D - N_A / (1 + p / p_one), 0, N_A,
             xtol=1e6, rtol=1e-13)
rho_b = 1 / (q * mobility * p_b)

# ---- Poisson equation on a grid with a charged sheet, then direct average ----
M = 1600
half = 2000
step = L / M
index = np.arange(-half, half + 1)
charge = np.where(abs(index) < M, -q * N_net, 0.0)
charge[abs(index) == M] = -q * N_net / 2
charge[half] += 2 * q * N_net * L / step
n_in = len(index) - 2
bands = np.ones((3, n_in))
bands[1] = -2
phi = np.zeros(len(index))
phi[1:-1] = solve_banded((1, 1), bands, -charge[1:-1] * step**2 / eps)
assert abs(phi[half] / Phi - 1) < 1e-6
inside = slice(half - M, half + M + 1)
y_grid = q * phi[inside] / kT
weights = np.ones(len(y_grid))
weights[[0, -1]] = 0.5
ratio_grid = np.sum(weights * np.exp(y_grid)) / (2 * M)
ratio_MS = mean_ratio(x)
assert abs(ratio_grid / ratio_MS - 1) < 1e-3


# ---- linearized drift-diffusion under bias, for two voltage distributions ----
def transport_ratio(y, bias):
    """Resistance over bulk resistance; positions in units of L, from -1 to 1."""
    d = 2.0 / (len(y) - 1)
    slope = np.diff(y) / d
    source = np.exp(-(y[1:] + y[:-1]) / 2) * np.diff(bias) / d
    right = 1 / d + slope / 2      # multiplies density at right node
    left = -1 / d + slope / 2      # multiplies density at left node
    n = len(y) - 2
    ab = np.zeros((3, n))
    ab[0, 1:] = right[1:-1]
    ab[1] = left[1:] - right[:-1]
    ab[2, :-1] = -left[1:-1]
    dp = np.zeros(len(y))
    dp[1:-1] = solve_banded((1, 1), ab, -(source[1:] - source[:-1]))
    flux = -(right * dp[1:] + left * dp[:-1] + source)
    assert np.ptp(flux) < 1e-4 * abs(flux.mean())
    return 0.5 / flux.mean()


pos = np.linspace(-1, 1, 4001)
y_model = x * (1 - abs(pos)) ** 2
bias_even = (1 - pos) / 2
bias_sharp = (1 - np.tanh(pos / 0.1) / np.tanh(10.0)) / 2
ratio_even = transport_ratio(y_model, bias_even)
ratio_sharp = transport_ratio(y_model, bias_sharp)
assert abs(ratio_even / ratio_MS - 1) < 1e-3
assert abs(ratio_sharp / ratio_MS - 1) < 1e-3


# ---- where the resistance sits ----
def half_distance(xv):
    """Distance from core, in L, that holds half the resistance of one layer."""
    r = np.sqrt(xv)
    return brentq(lambda s: erfi(r * (1 - s)) / erfi(r) - 0.5, 0, 1)


assert abs(half_distance(200.0) / (np.log(2) / 400.0) - 1) < 0.01


# ---- full Poisson equation: mobile holes and partly ionized acceptors ----
def K_full(xv, na, nd, p, a):
    """Excess resistance over that of the leading law, from the first integral."""
    def energy(y):
        return (na * (y + np.log1p(a * np.exp(-y)) - np.log1p(a)) - nd * y
                + p * np.expm1(-y)) / (na - nd)

    def integrand(y):
        return (np.exp(y - xv) - np.exp(-xv)) / np.sqrt(4 * xv * energy(y))
    return 2 * xv * quad(integrand, max(1e-3, xv - 40), xv, epsabs=0,
                         epsrel=1e-9, limit=200)[0]


a_b = p_b / p_one
delta = (N_A * np.log1p(a_b) + p_b) / N_net
K_poisson = K_full(x, N_A, N_D, p_b, a_b)


def net_charge(y):
    return (N_A / (1 + a_b * np.exp(-y)) - N_D - p_b * np.exp(-y)) / N_net


def rhs(s, v):
    return [v[1], 2 * x * net_charge(v[0]), np.expm1(v[0])]


def reach_barrier(s, v):
    return v[0] - x


reach_barrier.terminal = True
y_start = 1e-4
decay = np.sqrt(2 * x * (net_charge(1e-5) - net_charge(-1e-5)) / 2e-5)
ode = solve_ivp(rhs, (0, 50), [y_start, decay * y_start, 0.0], method="DOP853",
                rtol=1e-10, atol=1e-12, events=reach_barrier, max_step=0.01)
K_ode = ode.y_events[0][0][2] / leading(x)
assert abs(K_ode / K_poisson - 1) < 1e-4
coef_partial = x_big * (K_full(x_big, N_A, N_D, p_b, a_b) - 1)
coef_ionized = x_big * (K_full(x_big, 1.0, 0.0, 1.0, 0.0) - 1)
assert abs(coef_partial - (1 + delta) / 2) < 0.015
assert abs(coef_ionized - 1.0) < 0.015

# ---- barrier recovered from a ratio by inverting the leading law ----
x_inferred = -lambertw(-1 / (2 * ratio_MS), -1).real
assert abs(leading(x_inferred) / ratio_MS - 1) < 1e-9

# ---- thermionic emission resistance, as a cautious overestimate ----
# Drift-diffusion with the same scattering on both sides already describes the
# crossing, so no separate emission resistance really adds in series.
v_emit = np.sqrt(kT / (2 * np.pi * mass_h * m0))
sigma_v = np.sqrt(kT / (mass_h * m0))
v_quad = sigma_v * quad(lambda w: w * np.exp(-w * w / 2) / np.sqrt(2 * np.pi),
                        0, 12)[0]
assert abs(v_quad / v_emit - 1) < 1e-6
R_gb = 2 * L * rho_b * ratio_MS
R_emit = kT / (q**2 * v_emit * p_b * np.exp(-x))
emit_share = R_emit / R_gb
assert abs(emit_share * K_closed(x) / (mobility * E_max / (2 * v_emit)) - 1) < 1e-6

# ---- random placement of boundary charges and dopants (estimate) ----
# Unscreened potentials, cut off at L; screening by the neutral bulk reduces the
# spread to about 0.63 kT and the conductance gain to about 1.22.
sheet = 2 * N_net * L
A_len = q**2 / (4 * np.pi * eps * kT)   # distance where two charges interact by kT
d_res = L / (2 * x)
var_sheet = A_len**2 * np.pi * sheet * np.log(1 + (L / d_res) ** 2)
var_dopant = A_len**2 * 4 * np.pi * (N_A + N_D) * L
var_total = var_sheet + var_dopant
rng = np.random.default_rng(7)
samples = np.zeros(2000)
volume = 4 / 3 * np.pi * L**3
for i in range(len(samples)):
    r2 = L**2 * rng.random(rng.poisson(sheet * np.pi * L**2))
    acc = L * np.cbrt(rng.random(rng.poisson(N_A * volume)))
    don = L * np.cbrt(rng.random(rng.poisson(N_D * volume)))
    samples[i] = A_len * (np.sum(1 / np.sqrt(r2 + d_res**2))
                          - np.sum(1 / acc) + np.sum(1 / don))
assert abs(samples.var() / var_total - 1) < 0.15
gain = np.mean(np.exp(-(samples - samples.mean())))
assert abs(gain / np.exp(var_total / 2) - 1) < 0.15

# ---- remaining neglected effects ----
E_tunnel = hbar * q / 2 * np.sqrt(N_net / (mass_h * m0 * eps))
p_core = p_b * np.exp(-x)
n_core = N_c * N_v * np.exp(-q * gap_eV / kT) / p_core
core_share = core * rho_b * np.exp(x) / R_gb
poly_factor = 1 + 2 * L / grain * (ratio_MS - 1)

print("Leading law over full integral I(x):")
for xv in (2.0, 5.0, 10.0, 20.0, 40.0):
    print(f"  x = {xv:4.0f}: I = {mean_ratio(xv):.4e}, law/I = {1/K_closed(xv):.4f}")
print("Cu2O example, rough inputs:")
print(f"  temperature {T:.0f} K, kT {kT/q*1e3:.2f} meV")
print(f"  relative permittivity {eps_r}, hole mobility {mobility*1e4:.0f} cm2/Vs")
print(f"  hole mass {mass_h} m0, electron mass {mass_e} m0, gap {gap_eV} eV")
print(f"  acceptors {N_A*1e-6:.1e}, donors {N_D*1e-6:.1e} cm^-3")
print(f"  acceptor level {E_acc_eV:.2f} eV, barrier {Phi:.2f} V")
print(f"  grain size {grain*1e6:.0f} um")
print("Results:")
print(f"  x = {x:.3f}, exp(x) = {np.exp(x):.4e}")
print(f"  one layer L = {L*1e9:.0f} nm, both = {2*L*1e9:.0f} nm")
print(f"  peak field = {E_max*1e-8:.5f} MV/cm")
print(f"  boundary charge = {sheet*1e-4:.3e} cm^-2 (elementary charges)")
print(f"  half-ionization density p1 = {p_one*1e-6:.3e} cm^-3")
print(f"  bulk holes = {p_b*1e-6:.3e} cm^-3, at core {p_core*1e-6:.3e} cm^-3")
print(f"  bulk resistivity = {rho_b*100:.3e} ohm cm")
print(f"  ratio, leading law = {leading(x):.1f}")
print(f"  ratio, full integral = {ratio_MS:.1f}, K = {K_closed(x):.4f}")
print(f"  ratio, Poisson grid = {ratio_grid:.1f}")
print(f"  ratio, drift-diffusion = {ratio_even:.1f} and {ratio_sharp:.1f}")
print(f"  boundary resistance = {R_gb*1e4:.3e} ohm cm2")
print(f"  polycrystal over bulk resistivity = {poly_factor:.1f}")
print(f"  decay length L/(2x) = {d_res*1e9:.1f} nm")
print(f"  half-resistance distance = {half_distance(x)*L*1e9:.1f} nm")
print(f"  its estimate L ln2/(2x) = {np.log(2)*d_res*1e9:.1f} nm")
print(f"  barrier inferred from full ratio = {x_inferred*kT/q:.4f} V")
print("Neglected effects:")
print(f"  full Poisson: delta = {delta:.3f}, K = {K_poisson:.4f}")
print(f"  first-order estimate of that K = {1+(1+delta)/(2*x):.4f}")
print(f"  full-Poisson ratio = {K_poisson*leading(x):.1f}")
print(f"  emission velocity = {v_emit*100:.3e} cm/s")
print(f"  emission resistance if added (overestimate) = +{emit_share*100:.1f} %")
print(f"  random charges, unscreened: barrier spread = {np.sqrt(var_total)*kT/q*1e3:.1f} meV")
print(f"  conductance gain from unscreened spread = {np.exp(var_total/2):.2f} (estimate)")
print(f"  same gain by Monte Carlo = {gain:.2f}")
print(f"  tunnelling energy / kT = {E_tunnel/kT:.1e}")
print(f"  degeneracy p/Nv = {p_b/N_v:.1e}")
print(f"  electrons/holes at core = {n_core/p_core:.1e}")
print(f"  {core*1e9:.0f} nm core at peak resistivity = +{core_share*100:.2f} %")
print(f"  bias limit kT/q = {kT/q*1e3:.1f} mV per boundary")
print(f"  mean field at that limit = {kT/q/grain/100:.2f} V/cm")
print("tests ok")
```

Running it gives:

```
Leading law over full integral I(x):
  x =    2: I = 2.3645e+00, law/I = 0.7813
  x =    5: I = 1.7172e+01, law/I = 0.8643
  x =   10: I = 1.1682e+03, law/I = 0.9427
  x =   20: I = 1.2459e+07, law/I = 0.9736
  x =   40: I = 2.9806e+15, law/I = 0.9872
Cu2O example, rough inputs:
  temperature 300 K, kT 25.85 meV
  relative permittivity 7.5, hole mobility 100 cm2/Vs
  hole mass 0.58 m0, electron mass 1.0 m0, gap 2.1 eV
  acceptors 2.0e+14, donors 1.0e+14 cm^-3
  acceptor level 0.30 eV, barrier 0.30 V
  grain size 50 um
Results:
  x = 11.605, exp(x) = 1.0959e+05
  one layer L = 1577 nm, both = 3154 nm
  peak field = 0.00380 MV/cm
  boundary charge = 3.154e+10 cm^-2 (elementary charges)
  half-ionization density p1 = 5.057e+13 cm^-3
  bulk holes = 2.828e+13 cm^-3, at core 2.580e+08 cm^-3
  bulk resistivity = 2.207e+03 ohm cm
  ratio, leading law = 4721.9
  ratio, full integral = 4960.5, K = 1.0505
  ratio, Poisson grid = 4960.6
  ratio, drift-diffusion = 4960.8 and 4960.5
  boundary resistance = 3.453e+03 ohm cm2
  polycrystal over bulk resistivity = 313.8
  decay length L/(2x) = 67.9 nm
  half-resistance distance = 50.4 nm
  its estimate L ln2/(2x) = 47.1 nm
  barrier inferred from full ratio = 0.3014 V
Neglected effects:
  full Poisson: delta = 1.171, K = 1.1151
  first-order estimate of that K = 1.0935
  full-Poisson ratio = 5265.7
  emission velocity = 3.532e+06 cm/s
  emission resistance if added (overestimate) = +5.1 %
  random charges, unscreened: barrier spread = 21.2 meV
  conductance gain from unscreened spread = 1.40 (estimate)
  same gain by Monte Carlo = 1.38
  tunnelling energy / kT = 3.4e-03
  degeneracy p/Nv = 2.6e-06
  electrons/holes at core = 2.2e-14
  1 nm core at peak resistivity = +0.70 %
  bias limit kT/q = 25.9 mV per boundary
  mean field at that limit = 5.17 V/cm
tests ok
```
